# Far-infrared lines of a parabolic quantum dot and their quartic breaking: a numerical check

```python
"""Generalised Kohn theorem for a parabolic quantum dot, and its breaking.

Claim under test: N electrons in the plane, confinement m w0^2 r^2 / 2, field B,
any interaction u(r_i - r_j): uniform light is absorbed only at
    w(+-) = Omega +- wc/2,   Omega = sqrt(w0^2 + wc^2/4),   wc = e B / m.
An extra potential lam * sum r_i^4 moves an isolated line to first order by
    4 lam ell^2 <sum r_i^2> / N,   ell^2 = hbar / (m Omega),
and gives levels not degenerate with that line a dipole strength of order lam^2.
The upper line of three electrons is not isolated here: it splits into a pair of
nearly equal strength, and the formula gives the pair's mean first-order shift.
Energies are in meV and lengths in nm unless a label says otherwise.
The last printed digits with Coulomb repulsion are not converged: the finite
basis puts the ground energies too high by about 0.05, 0.1 and 0.3 meV for
N = 2, 3 and 4, and the quartic line shifts by up to about 0.005 meV for N = 2, 3.
The determinants are built from one-electron states with n_plus and n_minus
quanta, angular momentum n_plus - n_minus, and are cut at a total quantum count.
"""
import itertools
from functools import lru_cache
from math import factorial, pi, sqrt
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import eval_genlaguerre

# ---------- rough typical GaAs values and chosen dot parameters ----------
MEV = const.e * 1e-3
mass, kappa, g_factor, gap_ev = 0.067, 12.9, -0.44, 1.52
hw0, b_tesla, radius_quartic = 5.0, 1.0, 100.0
well_width, gate_distance, temperature = 10.0, 50.0, 4.2
h2m = const.hbar**2 / (mass * const.m_e) / MEV * 1e18          # hbar^2/m
coul = const.e**2 / (4 * pi * const.epsilon_0 * kappa) / MEV * 1e9
hwc = const.hbar * const.e * b_tesla / (mass * const.m_e) / MEV
h_omega = sqrt(hw0**2 + hwc**2 / 4)
ell = sqrt(h2m / h_omega)
lam = 0.5 * hw0**2 / h2m / radius_quartic**2                   # meV/nm^4
kohn = {1: h_omega + hwc / 2, -1: h_omega - hwc / 2}


# ---------- operator identity, by differentiation of a test function ----------
def check_commutator():
    x1, y1, x2, y2 = sp.symbols("x1 y1 x2 y2", real=True)
    pairs = ((x1, y1), (x2, y2))
    m, w0, wc, om = sp.Rational(1, 2), 4, 6, 5                 # om^2 = w0^2 + wc^2/4
    field = m * wc
    repulsion = 3 / sp.sqrt((x1 - x2)**2 + (y1 - y2)**2)
    root = sp.sqrt(2 * m * om)
    psi = sp.exp(x1 / 3 - y1 * x2 / 5 + y2 / 7 + x1 * y2 / 9)
    point = {x1: 0.31, y1: -0.72, x2: 1.13, y2: 0.45}

    def apply_h(f, quartic):
        total = repulsion * f
        for x, y in pairs:
            def vel_x(g):
                return -sp.I * sp.diff(g, x) - field * y / 2 * g

            def vel_y(g):
                return -sp.I * sp.diff(g, y) + field * x / 2 * g
            r2 = x**2 + y**2
            total += (vel_x(vel_x(f)) + vel_y(vel_y(f))) / (2 * m)
            total += (m * w0**2 * r2 / 2 + quartic * r2**2) * f
        return total

    def raise_cm(f, s):
        centre = (x1 + x2 + sp.I * s * (y1 + y2)) / 2
        slope = (sp.diff(f, x1) + sp.diff(f, x2)
                 + sp.I * s * (sp.diff(f, y1) + sp.diff(f, y2)))
        return (root * centre * f - slope / root) / 2

    worst = 0.0
    for s in (1, -1):
        for quartic in (sp.Integer(0), sp.Rational(1, 7)):
            extra = 2 * quartic / root * sum(
                (x**2 + y**2) * (x + sp.I * s * y) for x, y in pairs)
            raised = raise_cm(psi, s)
            rest = (apply_h(raised, quartic) - raise_cm(apply_h(psi, quartic), s)
                    - (om + sp.Rational(s * wc, 2)) * raised - extra * psi)
            worst = max(worst, abs(complex(sp.N(rest.subs(point)))))
    assert worst < 1e-9
    return worst


commutator_error = check_commutator()


# ---------- one electron from the definition, in a Cartesian basis ----------
def cartesian_gaps(wx, wy, quartic, n=22):
    low = np.diag(np.sqrt(np.arange(1, n)), 1)
    pos = sqrt(h2m / (2 * hw0)) * (low + low.T)
    wave = 1j * sqrt(hw0 / (2 * h2m)) * (low.T - low)
    one = np.eye(n)
    x, y = np.kron(pos, one), np.kron(one, pos)
    kx, ky = np.kron(wave, one), np.kron(one, wave)
    b = const.e * b_tesla / const.hbar * 1e-18
    vx, vy = kx - b * y / 2, ky + b * x / 2
    r2 = x @ x + y @ y
    ham = (h2m / 2 * (vx @ vx + vy @ vy)
           + (wx**2 * x @ x + wy**2 * y @ y) / (2 * h2m) + quartic * r2 @ r2)
    e = np.linalg.eigvalsh(ham)
    return e[1] - e[0], e[2] - e[0]


# ---------- one-electron states and matrices ----------
QMAX = 13
ORB = [(a, q - a) for q in range(QMAX + 4) for a in range(q + 1)]
INDEX = {o: k for k, o in enumerate(ORB)}
SHELL = np.array([a + b for a, b in ORB])
ANG = np.array([a - b for a, b in ORB])
DIP = np.zeros((len(ORB), len(ORB)))                           # (x + i y)/ell
for (a, b), k in INDEX.items():
    if (a + 1, b) in INDEX:
        DIP[INDEX[(a + 1, b)], k] = sqrt(a + 1)
    if b > 0:
        DIP[INDEX[(a, b - 1)], k] = sqrt(b)
R2 = DIP.T @ DIP            # r^2/ell^2; the margin of three shells keeps R2 and
R4 = R2 @ R2                # R4 free of edge errors for up to QMAX quanta

# plane-wave elements <a| exp(i q x) |c>, with s = q ell / 2
nodes, weights = np.polynomial.legendre.leggauss(48)
s_grid, s_weight = 3 * (nodes + 1), 3 * weights
q_grid = 2 * s_grid / ell
mode = np.zeros((QMAX + 1, QMAX + 1, len(s_grid)), complex)
for i in range(QMAX + 1):
    for j in range(QMAX + 1):
        lo, d = min(i, j), abs(i - j)
        mode[i, j] = (sqrt(factorial(lo) / factorial(lo + d)) * (1j * s_grid)**d
                      * eval_genlaguerre(lo, d, s_grid**2) * np.exp(-s_grid**2 / 2))
used = [o for o in ORB if sum(o) <= QMAX]
plus, minus = [o[0] for o in used], [o[1] for o in used]
WAVE = mode[np.ix_(plus, plus)] * mode[np.ix_(minus, minus)]

z = (np.arange(80) + 0.5) / 80
density = 2 * np.sin(pi * z)**2 / 80
dist = np.abs(z[:, None] - z)
thick = np.array([density @ np.exp(-q * well_width * dist) @ density for q in q_grid])
gate = 1 - np.exp(-2 * q_grid * gate_distance)


def kernel(strength, form):
    return WAVE * np.sqrt(2 * strength * s_weight * form)


KERNEL = {"coulomb": kernel(coul / ell, 1.0), "thick": kernel(coul / ell, thick),
          "gated": kernel(coul / ell, gate), "unit": kernel(h_omega, 1.0)}


# ---------- determinants and many-electron matrices ----------
@lru_cache(None)
def all_determinants(n_el, quanta):
    sectors = {}

    def extend(chosen, left):
        if len(chosen) == n_el:
            key = (int(sum(ANG[k // 2] for k in chosen)),
                   sum(1 - 2 * (k % 2) for k in chosen))
            sectors.setdefault(key, []).append(chosen)
            return
        start = chosen[-1] + 1 if chosen else 0
        for k in range(start, 2 * len(used)):
            if SHELL[k // 2] * (n_el - len(chosen)) > left:
                break
            extend(chosen + (k,), left - SHELL[k // 2])
    extend((), quanta)
    return sectors


def remove(dets, take):
    groups = {}
    for idx, det in enumerate(dets):
        for pos in itertools.combinations(range(len(det)), take):
            rest = tuple(k for j, k in enumerate(det) if j not in pos)
            row = (idx, (-1)**sum(pos)) + tuple(det[j] for j in pos)
            groups.setdefault(rest, []).append(row)
    return {rest: np.array(rows).T for rest, rows in groups.items()}


def one_body(left, right, matrix):
    out = np.zeros((len(left), len(right)))
    groups_right = remove(right, 1)
    for rest, (i, si, a) in remove(left, 1).items():
        if rest in groups_right:
            j, sj, b = groups_right[rest]
            same_spin = (a[:, None] % 2) == (b % 2)
            out[np.ix_(i, j)] += (si[:, None] * sj * same_spin
                                  * matrix[np.ix_(a // 2, b // 2)])
    return out


def two_body(dets, wave):
    out = np.zeros((len(dets), len(dets)))
    for i, sign, a, b in remove(dets, 2).values():
        oa, ob, sa, sb = a // 2, b // 2, a % 2, b % 2
        direct = np.einsum("ijk,ijk->ij", wave[np.ix_(oa, oa)],
                           wave[np.ix_(ob, ob)].conj()).real
        swapped = np.einsum("ijk,ijk->ij", wave[np.ix_(oa, ob)],
                            wave[np.ix_(ob, oa)].conj()).real
        direct = direct * ((sa[:, None] == sa) & (sb[:, None] == sb))
        swapped = swapped * ((sa[:, None] == sb) & (sb[:, None] == sa))
        out[np.ix_(i, i)] += sign[:, None] * sign * (direct - swapped)
    return out


@lru_cache(None)
def parts(n_el, m_tot, quanta, name):
    dets = all_determinants(n_el, quanta)[(m_tot, n_el % 2)]
    diag = [sum(h_omega * (SHELL[k // 2] + 1) + hwc / 2 * ANG[k // 2] for k in d)
            for d in dets]
    ham = np.diag(np.array(diag, float))
    if name != "none" and n_el > 1:
        ham = ham + two_body(dets, KERNEL[name])
    return dets, ham, one_body(dets, dets, R4) * ell**4


def solve(n_el, m_tot, quanta, name="coulomb", quartic=0.0):
    dets, ham, r4 = parts(n_el, m_tot, quanta, name)
    e, v = np.linalg.eigh(ham + quartic * r4)
    return e, v, dets


def cut(n_el, m_tot):
    """Basis limit of parity opposite to m_tot, so that the ground state and its
    dipole-excited partner get the same set of internal functions."""
    top = {1: 13, 2: 13, 3: 10, 4: 9}[n_el]
    return top - 1 if (top + m_tot) % 2 == 0 else top


def absorption(n_el, m0, quanta, name="coulomb", quartic=0.0):
    e0, v0, d0 = solve(n_el, m0, quanta, name, quartic)
    spectrum = {}
    for step in (1, -1):
        e, v, d = solve(n_el, m0 + step, quanta, name, quartic)
        dipole = one_body(d, d0, DIP if step == 1 else DIP.T)
        spectrum[step] = (e - e0[0], (v.T @ (dipole @ v0[:, 0]))**2 * ell**2)
    return e0[0], spectrum


def main_line(spectrum, step):
    e, s = spectrum[step]
    k = int(np.argmax(s))
    others = np.delete(s, k)
    j = int(np.argmax(others))
    return (e[k], others.sum() / s.sum(), np.delete(e, k)[j], others[j] / s.sum())


# Two electrons with unit coupling have energy 3 Omega in closed form; the
# oscillator basis converges slowly, from above, at the cusp of the repulsion.
unit_energy = solve(2, 0, 13, "unit")[0][0] / h_omega
assert 0 < unit_energy - 3 < 0.03

print(f"hbar w0 {hw0:.2f} meV; B {b_tesla:.1f} T; mass {mass} m_e; kappa {kappa}")
print(f"hbar wc {hwc:.4f} meV; hbar Omega {h_omega:.4f} meV")
print(f"oscillator length ell {ell:.3f} nm = {10 * ell:.2f} angstrom")
print(f"Coulomb scale e^2/(4 pi eps0 kappa ell) {coul / ell:.3f} meV")
for step, tag in ((1, "+"), (-1, "-")):
    wavenumber = kohn[step] * MEV / (const.h * const.c) / 100
    print(f"formula line {tag}: {kohn[step]:.4f} meV = {wavenumber:.2f} cm^-1, "
          f"f share {kohn[step] / (2 * h_omega):.4f}")
print(f"commutator identity, largest residual {commutator_error:.1e} (a.u.)")
print(f"two-electron check energy {unit_energy:.4f} Omega (closed form 3)")


# ---------- theorem: electron number ----------
def check_kohn(n_el, spectrum):
    for step in (1, -1):
        e, s = spectrum[step]
        near = np.abs(e - kohn[step]) < 1e-6
        assert s[~near].sum() < 1e-9 * s.sum()
        assert abs(s[near].sum() / (n_el * ell**2) - 1) < 1e-8


ground_m, ground_e = {}, {}
for n_el in (1, 2, 3, 4):
    scan = {m: solve(n_el, m, cut(n_el, m))[0][0] for m in range(-4, 3)}
    m0 = min(scan, key=scan.get)
    assert -4 < m0 < 2
    ground_m[n_el] = m0
    ground_e[n_el], spec = absorption(n_el, m0, cut(n_el, m0))
    check_kohn(n_el, spec)
    print(f"N={n_el}: M={m0}, E0 {ground_e[n_el]:.2f} meV, lines "
          f"{main_line(spec, 1)[0]:.4f}, {main_line(spec, -1)[0]:.4f} meV")

# ---------- theorem: form of the interaction ----------
m2, q2 = ground_m[2], cut(2, ground_m[2])
energy_by_name = {}
for name in ("none", "thick", "gated"):
    energy_by_name[name], spec = absorption(2, m2, q2, name)
    check_kohn(2, spec)
    print(f"N=2, repulsion {name}: E0 {energy_by_name[name]:.2f} meV, lines "
          f"{main_line(spec, 1)[0]:.4f}, {main_line(spec, -1)[0]:.4f} meV")

# ---------- theorem: excited initial state, absorption minus emission ----------
e_a, v_a, d_a = solve(2, m2, q2)
e_b, v_b, d_b = solve(2, m2 + 1, q2)
e_c, v_c, d_c = solve(2, m2 + 2, q2)
k = int(np.argmin(np.abs(e_b - e_a[0] - kohn[1])))
up = (v_c.T @ (one_body(d_c, d_b, DIP) @ v_b[:, k]))**2
down = (v_a.T @ (one_body(d_a, d_b, DIP.T) @ v_b[:, k]))**2
# the upper state has a slightly smaller internal basis, hence the 0.1 meV window
up = up[np.abs(e_c - e_b[k] - kohn[1]) < 0.1].sum()
down = down[np.abs(e_b[k] - e_a - kohn[1]) < 0.1].sum()
assert abs(up - 4) < 0.04 and abs(up - down - 2) < 0.04
print(f"N=2 excited start, strength/ell^2: up {up:.4f}, down {down:.4f}, "
      f"net {up - down:.4f}")

# ---------- one-electron checks from the Cartesian definition ----------
gaps = cartesian_gaps(hw0, hw0, 0.0)
assert abs(gaps[0] - kohn[-1]) < 1e-6 and abs(gaps[1] - kohn[1]) < 1e-6
one_spec = absorption(1, 0, 13, quartic=lam)[1]
gaps = cartesian_gaps(hw0, hw0, lam)
for step, gap in ((-1, gaps[0]), (1, gaps[1])):
    assert abs(gap - main_line(one_spec, step)[0]) < 1e-3

# ---------- quartic term: first-order law and finite strength ----------
print(f"quartic: R {radius_quartic:.0f} nm, lam {lam:.4e} meV/nm^4, "
      f"lam ell^4 {lam * ell**4:.5f} meV")
lines = {}
for n_el in (1, 2, 3):
    m0, quanta = ground_m[n_el], cut(n_el, ground_m[n_el])
    _, v, dets = solve(n_el, m0, quanta)
    r2_mean = v[:, 0] @ one_body(dets, dets, R2) @ v[:, 0] * ell**2 / n_el
    first = 4 * lam * ell**2 * r2_mean
    tiny = 1e-4
    above = absorption(n_el, m0, quanta, quartic=tiny * lam)[1]
    below = absorption(n_el, m0, quanta, quartic=-tiny * lam)[1]
    _, spec = absorption(n_el, m0, quanta, quartic=lam)
    moment = sum((spec[s][0] * spec[s][1]).sum() for s in (1, -1))
    assert abs(moment / (2 * n_el * h2m) - 1) < 1e-3
    print(f"N={n_el}: rms radius {sqrt(r2_mean):.3f} nm, "
          f"first-order shift {first:.4f} meV")
    for step, tag in ((1, "+"), (-1, "-")):
        slope = (main_line(above, step)[0] - main_line(below, step)[0]) / (2 * tiny)
        assert abs(slope / first - 1) < 1e-4
        e, lost, e_new, share = main_line(spec, step)
        lines[n_el, step] = e
        print(f"  {tag} line {e:.4f} meV, shift {e - kohn[step]:.4f} meV, lost "
              f"{100 * lost:.3f} %; new line {e_new:.3f} meV, {100 * share:.3f} %")
assert lines[2, 1] - lines[1, 1] > 0.02 and lines[2, -1] - lines[1, -1] > 0.02

free = absorption(2, 0, 13, "none", lam)[1]
for step in (1, -1):
    assert abs(main_line(free, step)[0] - lines[1, step]) < 1e-3
print(f"N=2 without repulsion, quartic: lines {main_line(free, 1)[0]:.4f}, "
      f"{main_line(free, -1)[0]:.4f} meV")

lost_full = main_line(absorption(2, m2, q2, quartic=0.02 * lam)[1], 1)[1]
lost_half = main_line(absorption(2, m2, q2, quartic=0.01 * lam)[1], 1)[1]
assert abs(lost_full / lost_half - 4) < 0.1
print(f"lost strength ratio on doubling a weak lam: {lost_full / lost_half:.3f}")

change = 0.0
for n_el in (2, 3):
    m0 = ground_m[n_el]
    small = absorption(n_el, m0, cut(n_el, m0) - 2, quartic=lam)[1]
    change = max([change] + [abs(main_line(small, s)[0] - lines[n_el, s])
                             for s in (1, -1)])
assert change < 0.05
print(f"largest line change with a basis smaller by 2 quanta {change:.5f} meV")

# ---------- effects left out, for these numbers ----------
addition = ground_e[2] - 2 * ground_e[1]
free_addition = energy_by_name["none"] - 2 * ground_e[1]
print(f"addition energy E(2)-2E(1) {addition:.2f} meV; "
      f"without repulsion {abs(free_addition):.2f} meV")
print(f"k_B T at {temperature} K: {const.k * temperature / MEV:.3f} meV")
zeeman = abs(g_factor) * const.physical_constants["Bohr magneton"][0] * b_tesla / MEV
print(f"Zeeman splitting {zeeman:.4f} meV")
print(f"thickness {well_width:.0f} nm changes E0(N=2) by "
      f"{energy_by_name['thick'] - ground_e[2]:.3f} meV")
e_well = pi**2 * h2m / (2 * well_width**2)
print(f"hard-wall well: level {e_well:.1f} meV, next subband {3 * e_well:.1f} meV up")
alpha = (1 - mass)**2 / (gap_ev * 1e3)
heavier = 2 * alpha * e_well
wc_heavy = hwc / (1 + heavier)
shift_heavy = sqrt(hw0**2 + wc_heavy**2 / 4) + wc_heavy / 2 - kohn[1]
print(f"nonparabolic band: hard-wall level raises mass {100 * heavier:.1f} %, "
      f"+ line {shift_heavy:.3f} meV")
print(f"in-plane nonparabolicity, rough size {alpha * h_omega**2:.4f} meV")
wx, wy = 1.025 * hw0, 0.975 * hw0
squares = np.roots([1, -(wx**2 + wy**2 + hwc**2), wx**2 * wy**2])
ellipse = np.sort(np.sqrt(squares.real))
assert np.allclose(ellipse, cartesian_gaps(wx, wy, 0.0), atol=1e-6)
print(f"5 % ellipse: line changes {ellipse[1] - kohn[1]:.4f}, "
      f"{ellipse[0] - kohn[-1]:.4f} meV")
wavelength = const.h * const.c / (kohn[1] * MEV) * 1e9 / sqrt(kappa)
print(f"wavelength in the crystal {wavelength:.0f} nm; "
      f"ell/wavelength {ell / wavelength:.1e}")
print("all tests passed")
```

It prints:

```
hbar w0 5.00 meV; B 1.0 T; mass 0.067 m_e; kappa 12.9
hbar wc 1.7279 meV; hbar Omega 5.0741 meV
oscillator length ell 14.971 nm = 149.71 angstrom
Coulomb scale e^2/(4 pi eps0 kappa ell) 7.456 meV
formula line +: 5.9380 meV = 47.89 cm^-1, f share 0.5851
formula line -: 4.2102 meV = 33.96 cm^-1, f share 0.4149
commutator identity, largest residual 1.7e-15 (a.u.)
two-electron check energy 3.0085 Omega (closed form 3)
N=1: M=0, E0 5.07 meV, lines 5.9380, 4.2102 meV
N=2: M=0, E0 17.09 meV, lines 5.9380, 4.2102 meV
N=3: M=-1, E0 36.01 meV, lines 5.9380, 4.2102 meV
N=4: M=-2, E0 59.74 meV, lines 5.9380, 4.2102 meV
N=2, repulsion none: E0 10.15 meV, lines 5.9380, 4.2102 meV
N=2, repulsion thick: E0 16.89 meV, lines 5.9380, 4.2102 meV
N=2, repulsion gated: E0 16.02 meV, lines 5.9380, 4.2102 meV
N=2 excited start, strength/ell^2: up 3.9993, down 2.0000, net 1.9993
quartic: R 100 nm, lam 1.0991e-06 meV/nm^4, lam ell^4 0.05522 meV
N=1: rms radius 14.971 nm, first-order shift 0.2209 meV
  + line 6.1433 meV, shift 0.2053 meV, lost 0.004 %; new line 17.169 meV, 0.004 %
  - line 4.4154 meV, shift 0.2053 meV, lost 0.004 %; new line 15.441 meV, 0.004 %
N=2: rms radius 17.879 nm, first-order shift 0.3150 meV
  + line 6.2221 meV, shift 0.2841 meV, lost 0.014 %; new line 13.332 meV, 0.008 %
  - line 4.4943 meV, shift 0.2841 meV, lost 0.014 %; new line 11.604 meV, 0.008 %
N=3: rms radius 21.143 nm, first-order shift 0.4405 meV
  + line 6.2621 meV, shift 0.3241 meV, lost 49.455 %; new line 6.397 meV, 48.893 %
  - line 4.5965 meV, shift 0.3863 meV, lost 0.042 %; new line 1.769 meV, 0.020 %
N=2 without repulsion, quartic: lines 6.1433, 4.4154 meV
lost strength ratio on doubling a weak lam: 3.976
largest line change with a basis smaller by 2 quanta 0.00281 meV
addition energy E(2)-2E(1) 6.95 meV; without repulsion 0.00 meV
k_B T at 4.2 K: 0.362 meV
Zeeman splitting 0.0255 meV
thickness 10 nm changes E0(N=2) by -0.207 meV
hard-wall well: level 56.1 meV, next subband 168.4 meV up
nonparabolic band: hard-wall level raises mass 6.4 %, + line -0.061 meV
in-plane nonparabolicity, rough size 0.0147 meV
5 % ellipse: line changes 0.0090, -0.0090 meV
wavelength in the crystal 58134 nm; ell/wavelength 2.6e-04
all tests passed
```
